# Contact resistance from a transmission-line model, for long and short contacts, part 2

How can the interface resistivity of a metal contact on a conducting film be found from resistance measurements, and how good is the model behind it? The contact has length $L$ along the current and width $W$. Current $I_0$ arrives in the film at the front edge, $x=0$, and none leaves the film at the far edge, $x=L$. The metal is an equipotential at zero; the film has one potential $V(x)$ and sheet current $I(x)$ at each $x$. The uniform, ohmic interface has resistivity $\rho_c$ (ohm cm$^2$), and the film under the metal has sheet resistance $R_k$ (ohm per square). With $L_T=\sqrt{\rho_c/R_k}$ and $z=L/L_T$,

$$
I(x)=I_0\frac{\sinh[(L-x)/L_T]}{\sinh z},
\qquad
V(x)=\frac{I_0R_kL_T}{W}\frac{\cosh[(L-x)/L_T]}{\sinh z}. \tag{4}
$$

The contact resistance $R_c=V(0)/I_0$ and end resistance $R_e=V(L)/I_0$ are

$$
R_c=\frac{R_kL_T}{W}\coth z,
\qquad
R_kL_T=\sqrt{\rho_cR_k}=\frac{\rho_c}{L_T}. \tag{5}
$$

$$
R_e=\frac{V(L)}{I_0}=\frac{R_kL_T}{W\sinh z},
\qquad
\frac{R_c}{R_e}=\cosh z. \tag{6}
$$

The sheet's share of the heat, $f=\frac12-z/\sinh2z$, also gives the sensitivities:

$$
\frac{\partial\ln R_c}{\partial\ln R_k}
=\frac12-\frac{z}{2\sinh z\cosh z}=f,
\qquad
\frac{\partial\ln R_c}{\partial\ln\rho_c}=1-f. \tag{10}
$$

For two equal contacts separated by a gap of sheet resistance $R_s$, the line of total resistance against gap reaches zero at minus

$$
\lambda=\frac{2R_cW}{R_s}=2\frac{R_k}{R_s}L_T\coth z. \tag{12}
$$

Assuming a long contact and $R_k=R_s$, one reports

$$
\rho_{\rm app}=R_s\left(\frac{\lambda}{2}\right)^2
=\frac{R_k^2L_T^2}{R_s}\coth^2z
=\rho_c\frac{R_k}{R_s}\coth^2z. \tag{13}
$$

The example is n-type GaAs, 100 nm thick, with $n=2\times10^{18}$ electrons per cm$^3$, mobility 2000 cm$^2$/Vs, $\rho_c=10^{-6}$ ohm cm$^2$, $W=50$ µm, $R_k=156.04$ ohm per square and $L_T=0.8005$ µm; $q$ is the elementary charge. The long contact (10 µm) has $R_c=2.498$ ohm, the 0.8 µm contact 3.282 ohm and the short contact (0.2 µm) 10.21 ohm. With $R_s=R_k$, the short contact gives $\rho_{\rm app}=1.67\times10^{-5}$ ohm cm$^2$.

### Different sheets under the metal and in the gap

A free GaAs surface can deplete the top of the film. Suppose that the surface holds the conduction-band edge 0.70 eV above the Fermi level, a rough value. In the doped interior the Fermi level lies above the band edge by $E_F$, which is found from

$$
n=N_c\frac{2}{\sqrt\pi}\int_0^\infty
\frac{\sqrt u\,du}{1+\exp(u-E_F/k_BT)},
\qquad
N_c=2\left(\frac{mk_BT}{2\pi\hbar^2}\right)^{3/2}.
$$

Here $n$ is the electron density, $m=0.067$ electron masses describes an isotropic parabolic valley, and $T=300$ K. Quadrature and root finding give $E_F=0.079$ eV. The total band bending $\Phi$ is therefore 0.779 eV. With all donors ionised and a sharp depletion edge, integrating Poisson's equation over the depleted layer gives the width

$$
w=\sqrt{\frac{2\varepsilon\Phi}{q^2n}}=23.6\ \text{nm},
\qquad \varepsilon=12.9\,\varepsilon_0,
$$

where $\Phi$ is an energy and the donor density equals $n$. If the film under the metal stays undepleted, the gap conducts through 76.4% of the thickness. Its sheet resistance is $156.04/0.764=204$ ohm per square. The last digits depend on the sharp edge: a gradual edge, from Poisson's equation with the Fermi-Dirac electron density, gives an equivalent width of 22.9 nm, 77.1% and 202 ohm per square. For the long contact this changes $\lambda$ from 1.60 to 1.22 µm and lowers $\rho_{\rm app}$ to $0.764\times10^{-6}$ ohm cm$^2$, while $R_c$ stays at 2.498 ohm. For the short contact $\rho_{\rm app}$ is $1.28\times10^{-5}$ ohm cm$^2$: the two errors act in opposite directions, but the length error dominates.

### Extraction without the long-contact assumption

If $R_k=R_s$ is justified, $L_T$ follows from the measured $R_c$, $R_s$ and $L$ as the root of

$$
L_T\coth\frac{L}{L_T}=\frac{R_cW}{R_s}. \tag{14}
$$

The left side equals $L\coth z/z$. Both $\coth z$ and $1/z$ fall as $z$ grows, so the left side rises steadily with $L_T$, from zero to infinity, and there is one root. Then $\rho_c=R_sL_T^2$.

If $R_k$ is unknown, the end resistance supplies the missing equation:

$$
z=\operatorname{arcosh}\frac{R_c}{R_e},\qquad
L_T=\frac Lz,\qquad
\rho_c=R_cWL\frac{\tanh z}{z},\qquad
R_k=\frac{\rho_c}{L_T^2}. \tag{15}
$$

The third relation is $R_c=(\rho_c/L_TW)\coth z$ solved for $\rho_c$. For the short contact $R_e=9.897$ ohm, so $R_c/R_e=1.031$ and $z=0.25$.

The quality of this extraction depends on length. A small relative error $\epsilon$ in $R_c/R_e$ changes $z$ by $\epsilon\cosh z/\sinh z$, hence by the relative amount $\epsilon\coth z/z$. This factor is 16 for the short contact. Even a 1% error is too large for the linear estimate to be accurate: a ratio 1% too high lowers $L_T$ by 13%, and one 1% too low raises it by 22%. The value of $\rho_c$ suffers much less from the error in $z$, because $\tanh z/z$ is nearly one. For the long contact with perfect metal $R_e$ is only $1.9\times10^{-5}$ ohm, and small stray voltages would hide it. Real metal hides it too. If the current leaves the metal at the far edge, the metal resistance keeps a small part of the current in the film up to that edge. If it leaves at the front edge, the metal at the far edge stands at a different potential from the terminal. With the gold layer described below, either case gives an apparent $R_e$ of about $1.2\times10^{-3}$ ohm. A contact with $z$ near one avoids the amplified error and the vanishing signal: the 0.8 µm contact has $R_e=2.13$ ohm, $R_c=3.28$ ohm and an error factor of 1.3. It still needs metal that is an equipotential across the width. With that gold no longer than the contact and tapped at mid-width, $R_c$ rises by 11%, and (15), with the far-edge potential averaged over the width, returns $L_T$ about 8% and $\rho_c$ about 15% too high.

### Finite film thickness

The single potential $V(x)$ ignores the voltage needed to lift current through the film. Let the film have thickness $t$ and resistivity $\rho=R_kt$, with $y=0$ at its insulated bottom and $y=t$ at the metal. If the current density $J$ into the metal varies slowly along $x$, the sheet current is lost evenly over the depth. The vertical current density is then $Jy/t$, and the potential is

$$
\phi(y)=\phi(0)-\frac{\rho J}{t}\int_0^y y'\,dy'
=\phi(0)-\frac{\rho Jy^2}{2t}.
$$

Its mean over the depth is $\phi(0)-\rho Jt/6$, and its value at the top is $\phi(0)-\rho Jt/2$. The mean exceeds the top value by $\rho tJ/3$. The mean potential drives the sheet current, while the top value equals $\rho_cJ$. To leading order the model therefore keeps its form with

$$
\rho_c\longrightarrow\rho_c+\frac{\rho t}{3}. \tag{16}
$$

In the example $\rho t/\rho_c=0.0156$, so $\rho_c$ rises by 0.52%. Multiplication by the sensitivity $1-f$ predicts a rise in $R_c$ of 0.26% for the long contact and 0.51% for the short one.

A two-dimensional solution of Laplace's equation in the film gives 0.25% and 0.48%. It used square finite-volume cells of side 5 nm and fed the current through 500 nm of bare film, whose resistance was subtracted.

The small deficit of the short contact comes from its front edge. For uniform collection starting at $x=0$, expand the potential about its mean in $\cos(n\pi y/t)$, with $n$ now a positive integer. The vertical drop is the sum of $2\rho tJ/(n^2\pi^2)$, which adds up to $\rho tJ/3$. Each term obeys a linear equation with decay length $t/(n\pi)$ and a source that switches on at $x=0$. Continuity of value and slope gives it the factor $1-\tfrac12e^{-n\pi x/t}$ under the metal. The missing drop, integrated along $x$, is

$$
\rho t^2J\sum_{n=1}^{\infty}\frac1{n^3\pi^3}=0.039\,\rho t^2J.
$$

Averaged over $L=2t$ it is $0.019\,\rho tJ$, or 6% of $\rho tJ/3$. This lowers the predicted 0.51% to 0.48%.

Equation (16) requires $t\ll L_T$, and neglect of the edge term also requires $t\ll L$. A contact can be short compared with $L_T$ and still long compared with $t$; the 0.2 µm contact is only twice as long as the film is thick. All these corrections also assume a local Ohm's law. The electron mean free path, estimated from the mobility and the Fermi velocity, is about 50 nm here. This is longer than the decay length $t/\pi$ of the edge term, so the edge correction illustrates the resistive model and is not a prediction for a real film.

### Resistance of the metal

A bound on the metal resistance needs no new solution of the current distribution. For fixed total current, let $\mathbf j$ be the true current density and $\mathbf j+\delta\mathbf j$ another that conserves current and has the same terminal currents. The change in heat linear in $\delta\mathbf j$ is twice the integral of the electric field times $\delta\mathbf j$. The field is $-\nabla\phi$, and integration by parts makes this term vanish, since $\delta\mathbf j$ has no divergence and no net flow through an equipotential terminal. Interface voltages are included as drops across a thin resistive layer. The remaining term is quadratic and positive. Any trial current therefore gives an upper bound on the total resistance.

Use as trial current the solution for perfect metal. For gold of resistivity 2.2 µohm cm and thickness 300 nm, rough values, the metal sheet resistance is $R_m=0.0733$ ohm per square. If the current leaves the metal along its far edge, the metal carries $I_0-I(x)$, with $I$ the sheet current and $I_0$ its value at the front. The added resistance is at most

$$
\frac{R_m}{W}\int_0^L\left(1-\frac{I}{I_0}\right)^2dx
\approx\frac{R_m}{W}\left(L-\frac32L_T\right)
\quad\text{for }z\gg1,
$$

which is 0.013 ohm, or 0.5% of $R_c$, for the long contact.

If the current leaves instead along a line at mid-width, it must also flow across the contact. Each half collects current in proportion to the distance $s$ from its outer end, which adds

$$
2\frac{R_m}{L}\int_0^{W/2}\left(\frac sW\right)^2ds=\frac{R_mW}{12L}. \tag{17}
$$

This is 0.031 ohm for the long contact. Spreading the current evenly over $L$ costs no more than the far-edge integral above: it replaces $1-I/I_0$ by $1-I/I_0-x/L$, which lies between zero and the former value because $I(x)$ is convex. The total addition is thus at most 0.044 ohm, or 1.7% of $R_c$.

For the short contact, with metal no longer than the contact itself, (17) gives 1.53 ohm, and the bound is 15% of $R_c$. A direct estimate shows that the bound is close to the actual addition. Hold the front edge of the film at one potential and neglect the small metal resistance along $x$. The metal across the width then forms another transmission line, with series resistance $R_m/L$ and shunt conductance $1/(R_cW)$ per unit width. As in (5), each half has resistance $2R_c\zeta\coth\zeta$ with $\zeta^2=R_mW/(4LR_c)=0.45$, and the two halves in parallel give $R_c\zeta\coth\zeta=1.15R_c$. A short contact therefore needs metal that extends beyond the contact window, or thicker metal, if the equipotential assumption is to hold at this width.

### Linearity, tunnelling and temperature

At 1 mA the front voltage is 2.5 mV for the long contact and 10.2 mV for the short one. If the interface current followed $J\propto e^{V/V_0}-1$, the first departure from linearity would be $V/(2V_0)$. With $V_0$ equal to the thermal voltage, 25.9 mV, this is 5% and 20% at the front edge. The exponential law serves as an illustration; a tunnelling interface need not follow it. The sheet field there, $R_kI_0/W=31$ V/cm, is far below the few kV/cm at which the electron drift velocity in GaAs ceases to be proportional to the field.

The interface resistivity is an input to the model. Its exponential factor can be estimated for a parabolic barrier of height $\varphi_b=0.70$ eV in a heavily doped skin of donor density $N=2\times10^{19}$ cm$^{-3}$. Measure the electron energy $E$ from the band edge in the skin, place the Fermi level there, and set $e=E/\varphi_b$. With $u$ running from zero at the depletion edge to one at the metal, the thermal and tunnelling exponents add to

$$
S=\frac E{k_BT}+\frac{2\varphi_b}{E_{00}}
\int_{\sqrt e}^{1}\sqrt{u^2-e}\,du,
\qquad
E_{00}=\frac{q\hbar}{2}\sqrt{\frac N{m\varepsilon}}.
$$

Setting $dS/dE=0$ gives $\operatorname{arcosh}(1/\sqrt e)=E_{00}/k_BT\equiv a$, hence $e=1/\cosh^2a$. Twice the integral equals $\sqrt{1-e}-e\operatorname{arcosh}(1/\sqrt e)=\tanh a-ae$. The term $-ae$ cancels the thermal term, so

$$
S_{\min}=\frac{\varphi_b}{E_{00}}\tanh\frac{E_{00}}{k_BT},
\qquad \rho_c\propto\exp(S_{\min}). \tag{18}
$$

The skin has $E_{00}=89$ meV. Heating from 300 to 400 K multiplies the exponential by 0.93. Without the skin, the film doping gives $E_{00}=28$ meV and an exponential about $10^5$ times larger at 300 K. In this estimate a low $\rho_c$ thus requires the skin, but the skin described here does not by itself explain the assumed value: integrating the tunnelling current over energy for this barrier gives about $4\times10^{-5}$ ohm cm$^2$, above the assumed $10^{-6}$. The number depends strongly on the Fermi level: the same integral with the Fermi level 0.40 eV inside the band, as in a thick skin of this doping with a parabolic valley, gives about $1.5\times10^{-6}$ ohm cm$^2$. Equation (18) omits prefactors, image force and the shift of the Fermi level inside the band. The prefactor also depends on temperature and can lower $\rho_c$ by more than the exponential does, so 0.93 is not a prediction for $\rho_c$ or $R_c$. The factor $10^5$ likewise compares exponentials only and is not a ratio of resistivities. The skin is assumed to lie above the 100 nm film and to be just as thick as its depletion layer. The film below then fixes the band bending at 0.779 eV, and the sharp-edge width is about 7.5 nm. Such a skin adds no free carriers to $R_k$ and leaves the film undepleted; with a gradual edge the sheet density changes by less than 1%. The balance is delicate: a skin of 9 nm raises the sheet density by about 10%, which is neglected here.

### Comparison with real contacts

For alloyed gold-based contacts on n-type GaAs, an interface resistivity near $10^{-6}$ ohm cm$^2$ and a contact resistance near 0.1 ohm mm are typical in order of magnitude, and the long contact lies in that range. The 0.2 µm contact with equally short metal, 50 µm wide, serves to expose the short limit. Real alloyed contacts can break the assumptions of a uniform interface and of an unchanged film below it. By (10), a 20% change in $R_k$ moves the long-contact $R_c$ by about 10%. The depleted gap considered above moves the apparent $\rho_c$ by 24% without moving $R_c$. Nonuniform alloying is not sized here.

### Evaluation in code

Equation (5) is safely evaluated as $R_kL_T/(W\tanh z)$. For large $z$, $1/\sinh z$ in the end resistance should be written as $2e^{-z}/(1-e^{-2z})$ to avoid overflow. For small $z$, the subtraction in $f$ loses digits, and the series $f=z^2/3-7z^4/45+\cdots$ is preferable. Lengths in µm require $\rho_c$ in ohm µm$^2$, with 1 ohm cm$^2=10^8$ ohm µm$^2$.

Numerical values quoted here were computed with a short program.
